**Bead convergence and Gaussian sampling for a level coupled to a double-well mode**

The program averages the level \(\varepsilon(x)=\sqrt{\Delta^2+g^2x^2}\) over a mode with potential \(V_0[(x/x_0)^2-1]^2\), where \(\omega\) is the well frequency, \(\beta=1/kT\) and \(P\) is the number of beads. It asserts that the finite-\(P\) error, found by diagonalising the short-time kernel, approaches \(K(\beta\hbar\omega/P)^2\) with \(K\) from a thermal response formula, at 100 K and 300 K. It also asserts the fourfold fall of the scaled remainder on doubling \(P\) at 100 K, the closed \(P\)-bead formula for a harmonic oscillator, and equal errors at equal \(\beta/P\) at 1 K and 2 K. A 16-bead Monte Carlo mean must agree with the kernel value within five standard errors. The self-consistent harmonic solutions are compared with direct minimisation of the variational free energy and must lie above the true free energy. At 100 K the output gives a true average of 612.0 meV and \(K=2.63\) meV, with errors of +34.2 meV for one-well harmonic sampling and +1.2 meV for the displaced self-consistent solution. At 300 K only the symmetric self-consistent solution is found, with an error of −44.2 meV.

## Check in Python

```python
"""Thermal average of an electronic level over a quantum double-well mode.

Result under test: with P beads the average of level(x) differs from the
continuum value by K*(beta*hbar*omega/P)**2 + O(P**-4), where
K = hbar^2/(24 m (hbar omega)^2) * { integral_0^beta dlam
    [<V'^2(lam) level> - <V'^2><level>] - 2 <level' V'> }.
Symbols: V(x) = V0*((x/x0)^2-1)^2 mode potential, m mass, omega frequency
at a well bottom, beta = 1/kT, level(x) = sqrt(Delta^2 + (g x)^2).
Also compared: Gaussian sampling in one well (harmonic) and Gaussians that
minimise the variational free energy (self-consistent harmonic, SCH).
Energies in meV, lengths in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize

MEV = const.e * 1e-3
KB = const.k / MEV                                   # meV/K
MASS_AMU = 20.0
H2M = const.hbar**2 / (MASS_AMU * const.atomic_mass) / MEV / 1e-20  # hbar^2/m
X0, V0 = 0.2, 30.0
DELTA, G = 500.0, 2000.0
HW = np.sqrt(8 * V0 * H2M / X0**2)                   # hbar*omega of a well


def potential(x):
    return V0 * ((x / X0)**2 - 1)**2


def force_gradient(x):
    """First derivative of the mode potential."""
    return 4 * V0 * x / X0**2 * ((x / X0)**2 - 1)


def level(x):
    return np.sqrt(DELTA**2 + (G * x)**2)


for x_test in (0.0, 0.13, -0.31):
    matrix = np.array([[DELTA, G * x_test], [G * x_test, -DELTA]])
    assert abs(np.linalg.eigvalsh(matrix)[-1] - level(x_test)) < 1e-9

# Continuum quantum mechanics in a sinc basis
x = np.linspace(-0.6, 0.6, 241)
dx = x[1] - x[0]
index = np.arange(len(x))
sep = index[:, None] - index[None, :]
safe = np.where(sep == 0, 1, sep)
kinetic = H2M / (2 * dx**2) * np.where(
    sep == 0, np.pi**2 / 3, 2.0 * (1 - 2 * (np.abs(sep) % 2)) / safe**2)
energies, states = np.linalg.eigh(kinetic + np.diag(potential(x)))


def exact_average(kT, values):
    weights = np.exp(-(energies - energies[0]) / kT)
    return weights @ ((states**2).T @ values) / weights.sum()


def exact_free_energy(kT):
    return energies[0] - kT * np.log(
        np.exp(-(energies - energies[0]) / kT).sum())


def bead_average(kT, beads, v_values, values):
    """P-bead average from the eigenvectors of the short-time kernel."""
    tau = 1 / (kT * beads)
    half = np.exp(-tau * v_values / 2)
    kernel = np.exp(-(x[:, None] - x[None, :])**2 / (2 * H2M * tau))
    mu, vec = np.linalg.eigh(half[:, None] * kernel * half[None, :])
    weights = (mu / mu.max())**int(beads)
    return weights @ ((vec**2).T @ values) / weights.sum()


def coefficient(kT, n_states=40):
    """K from the thermal response formula, and the size of its two terms."""
    beta = 1 / kT
    e = energies[:n_states] - energies[0]
    vec = states[:, :n_states]
    boltz = np.exp(-beta * e)
    z = boltz.sum()
    b_mat = vec.T @ (force_gradient(x)[:, None]**2 * vec)
    a_mat = vec.T @ (level(x)[:, None] * vec)
    gap = e[:, None] - e[None, :]
    off = ~np.eye(n_states, dtype=bool)
    factor = np.diag(beta * boltz)
    factor[off] = ((boltz[None, :] - boltz[:, None])[off]) / gap[off]
    response = np.sum(b_mat * a_mat * factor) / z
    response -= beta * (boltz @ np.diag(b_mat)) * (boltz @ np.diag(a_mat)) / z**2
    slope = G**2 * x / level(x)
    force_term = 2 * exact_average(kT, slope * force_gradient(x))
    pre = H2M / (24 * HW**2)
    return pre * (response - force_term), pre * (abs(response) + abs(force_term))


# Gaussian sampling
nodes, node_weights = np.polynomial.hermite_e.hermegauss(80)
node_weights = node_weights / node_weights.sum()


def gauss_average(function, centre, variance):
    return node_weights @ function(centre + np.sqrt(variance) * nodes)


def harmonic_variance(quantum, kT):
    return H2M / (2 * quantum) / np.tanh(quantum / (2 * kT))


def trial_free_energy(centre, quantum, kT):
    r = quantum / (2 * kT)
    return (kT * np.log(2 * np.sinh(r)) - quantum / 4 / np.tanh(r)
            + gauss_average(potential, centre,
                            harmonic_variance(quantum, kT)))


def sch_solutions(kT):
    """Roots of m*Omega^2 = <V''>, <V'> = 0: symmetric, then displaced."""
    unit = H2M * V0 / X0**2

    def symmetric(q):
        return q**2 - unit * (12 * harmonic_variance(q, kT) / X0**2 - 4)

    def displaced(q):
        return q**2 - unit * (8 - 24 * harmonic_variance(q, kT) / X0**2)

    found = [("symmetric", 0.0, brentq(symmetric, 0.1, 200.0, xtol=1e-12))]
    scan = np.linspace(1.0, 60.0, 600)
    signs = np.array([displaced(q) for q in scan])
    change = np.where(signs[:-1] * signs[1:] < 0)[0]
    if len(change):
        k = change[-1]
        q = brentq(displaced, scan[k], scan[k + 1], xtol=1e-12)
        c = np.sqrt(X0**2 - 3 * harmonic_variance(q, kT))
        found.append(("displaced", c, q))
    return found


# Harmonic oscillator: closed P-bead formula against the kernel
kT100 = KB * 100.0
v_harm = HW**2 * x**2 / (2 * H2M)
for beads in (2, 5, 16):
    w = HW / (kT100 * beads)
    closed = (H2M / (2 * HW) / np.tanh(beads * np.arcsinh(w / 2))
              / np.sqrt(1 + w**2 / 4))
    numeric = bead_average(kT100, beads, v_harm, x**2)
    assert abs(numeric / closed - 1) < 1e-7

print(f"mass {MASS_AMU:.0f} amu, x0 {X0} A, barrier V0 {V0:.0f} meV")
print(f"Delta {DELTA:.0f} meV, g {G:.0f} meV/A, hbar^2/m {H2M:.5f} meV A^2")
print(f"well quantum hbar*omega = {HW:.3f} meV")
print("lowest mode energies (meV):", np.round(energies[:4], 3))
print(f"tunnel splitting = {energies[1] - energies[0]:.3f} meV")
print(f"clamped level at x=0: {level(0.0):.3f}, at x0: {level(X0):.3f} meV")

# Bead convergence at 100 K
v_grid, lev_grid = potential(x), level(x)
exact100 = exact_average(kT100, lev_grid)
print(f"100 K: kT = {kT100:.4f} meV, beta*hbar*omega = {HW / kT100:.4f}")
print("P, beta*hbar*omega/P, average, error, error/(beta*hbar*omega/P)^2 (meV)")
series, scaled = {}, {}
for beads in (1, 2, 4, 8, 16, 32, 64, 128):
    w = HW / (kT100 * beads)
    series[beads] = bead_average(kT100, beads, v_grid, lev_grid)
    scaled[beads] = (series[beads] - exact100) / w**2
    print(f"  {beads:4d} {w:8.4f} {series[beads]:10.4f} "
          f"{series[beads] - exact100:10.5f} {scaled[beads]:10.4f}")
k100, size100 = coefficient(kT100)
assert abs(scaled[128] - k100) < 0.01 * size100
order_ratio = (scaled[64] - k100) / (scaled[128] - k100)
assert 3.5 < order_ratio < 4.5
richardson = (4 * series[64] - series[32]) / 3
assert abs(richardson - exact100) < abs(series[64] - exact100) / 3
print(f"K from response formula at 100 K = {k100:.4f} meV")
print(f"remainder ratio P=64 to P=128 = {order_ratio:.3f} (4 expected)")
print(f"Richardson 32/64: {richardson:.5f} meV, "
      f"error {richardson - exact100:.2e} meV")

# At very low temperature only beta/P matters
cold = []
for temperature, beads in ((2.0, 512), (1.0, 1024)):
    kT = KB * temperature
    cold.append(bead_average(kT, beads, v_grid, lev_grid)
                - exact_average(kT, lev_grid))
assert abs(cold[0] - cold[1]) < 1e-3 * abs(cold[0])
print(f"equal beta/P: error {cold[0]:.5f} meV (2 K, P=512), "
      f"{cold[1]:.5f} meV (1 K, P=1024)")

# Monte Carlo over ring polymers with a Gaussian-preserving proposal
rng = np.random.default_rng(12345)
beads, walkers, burn, steps, mix = 16, 2000, 500, 2000, 0.5
tau = 1 / (kT100 * beads)
q_ref = sch_solutions(kT100)[0][2]
spring = q_ref**2 / H2M
ring = 2 * np.eye(beads) - np.roll(np.eye(beads), 1, 0) \
    - np.roll(np.eye(beads), -1, 0)
precision = ring / (H2M * tau) + tau * spring * np.eye(beads)
draw = np.linalg.cholesky(np.linalg.inv(precision)).T


def residual_action(path):
    return tau * np.sum(potential(path) - spring * path**2 / 2, axis=1)


paths = rng.standard_normal((walkers, beads)) @ draw
action = residual_action(paths)
sums, accepted = np.zeros(walkers), 0
for step in range(burn + steps):
    trial = (np.sqrt(1 - mix**2) * paths
             + mix * (rng.standard_normal((walkers, beads)) @ draw))
    new_action = residual_action(trial)
    take = np.log1p(-rng.random(walkers)) < action - new_action
    paths[take] = trial[take]
    action[take] = new_action[take]
    if step >= burn:
        accepted += take.sum()
        sums += level(paths).mean(axis=1)
walker_means = sums / steps
mc_mean = walker_means.mean()
mc_error = walker_means.std(ddof=1) / np.sqrt(walkers)
assert mc_error < 1.0
assert abs(mc_mean - series[beads]) < 5 * mc_error
print(f"Monte Carlo P={beads}: {mc_mean:.3f} +- {mc_error:.3f} meV, "
      f"acceptance {accepted / (walkers * steps):.3f}")
print(f"  {walkers} walkers, {burn} discarded + {steps} kept steps, s = {mix}")

# Comparison of the sampling methods
TARGET = 0.5
for temperature in (100.0, 300.0):
    kT = KB * temperature
    exact = exact_average(kT, lev_grid)
    x2 = exact_average(kT, x**2)
    free = exact_free_energy(kT)
    k_value, k_size = coefficient(kT)
    w = HW / (kT * 128)
    measured = (bead_average(kT, 128, v_grid, lev_grid) - exact) / w**2
    assert abs(measured - k_value) < 0.01 * k_size
    print(f"--- {temperature:.0f} K: true average {exact:.3f} meV, "
          f"shift from x=0 {exact - DELTA:.3f} meV")
    print(f"  <x^2> = {x2:.6f} A^2, free energy {free:.4f} meV, "
          f"K = {k_value:.4f} meV")
    too_few = [p for p in range(1, 65) if
               abs(bead_average(kT, p, v_grid, lev_grid) - exact) >= TARGET]
    assert 64 not in too_few
    print(f"  beads for error below {TARGET} meV: {max(too_few, default=0) + 1}")
    var = harmonic_variance(HW, kT)
    harm = gauss_average(level, X0, var)
    curvature = G**2 * DELTA**2 / level(X0)**3
    h = 1e-3
    numeric = (level(X0 + h) - 2 * level(X0) + level(X0 - h)) / h**2
    assert abs(numeric / curvature - 1) < 1e-3
    quadratic = level(X0) + curvature * var / 2
    print(f"  one-well harmonic: sigma {np.sqrt(var):.5f} A, "
          f"average {harm:.3f}, error {harm - exact:.3f} meV")
    print(f"  same, quadratic level expansion: {quadratic:.3f} meV")
    for name, centre, quantum in sch_solutions(kT):
        var = harmonic_variance(quantum, kT)
        f_trial = trial_free_energy(centre, quantum, kT)
        assert f_trial > free
        start = [1.03 * centre, np.log(1.05 * quantum)]
        best = minimize(
            lambda p: trial_free_energy(p[0], np.exp(p[1]), kT), start,
            method="Nelder-Mead",
            options={"xatol": 1e-8, "fatol": 1e-11, "maxiter": 2000})
        assert abs(best.fun - f_trial) < 1e-6
        assert abs(np.exp(best.x[1]) / quantum - 1) < 1e-3
        mean = gauss_average(level, centre, var)
        print(f"  SCH {name}: hbar*Omega {quantum:.3f} meV, c {centre:.5f} A, "
              f"sigma {np.sqrt(var):.5f} A")
        print(f"    F {f_trial:.4f}, average {mean:.3f}, "
              f"error {mean - exact:.3f} meV")
    matched = gauss_average(level, 0.0, x2)
    assert matched < exact
    print(f"  centred Gaussian with true <x^2>: {matched:.3f}, "
          f"error {matched - exact:.3f} meV")

print("finished without a failed check")
```

Printed output:

```
mass 20 amu, x0 0.2 A, barrier V0 30 meV
Delta 500 meV, g 2000 meV/A, hbar^2/m 0.20901 meV A^2
well quantum hbar*omega = 35.413 meV
lowest mode energies (meV): [15.264 16.909 37.454 51.158]
tunnel splitting = 1.644 meV
clamped level at x=0: 500.000, at x0: 640.312 meV
100 K: kT = 8.6173 meV, beta*hbar*omega = 4.1095
P, beta*hbar*omega/P, average, error, error/(beta*hbar*omega/P)^2 (meV)
     1   4.1095   626.1484   14.12664     0.8365
     2   2.0547   618.6245    6.60269     1.5639
     4   1.0274   614.3230    2.30119     2.1802
     8   0.5137   612.6791    0.65729     2.4910
    16   0.2568   612.1930    0.17124     2.5959
    32   0.1284   612.0651    0.04329     2.6248
    64   0.0642   612.0326    0.01085     2.6322
   128   0.0321   612.0245    0.00272     2.6341
K from response formula at 100 K = 2.6347 meV
remainder ratio P=64 to P=128 = 3.995 (4 expected)
Richardson 32/64: 612.02183 meV, error 4.08e-05 meV
equal beta/P: error 0.47846 meV (2 K, P=512), 0.47834 meV (1 K, P=1024)
Monte Carlo P=16: 612.168 +- 0.078 meV, acceptance 0.580
  2000 walkers, 500 discarded + 2000 kept steps, s = 0.5
--- 100 K: true average 612.022 meV, shift from x=0 112.022 meV
  <x^2> = 0.032290 A^2, free energy 9.6446 meV, K = 2.6347 meV
  beads for error below 0.5 meV: 10
  one-well harmonic: sigma 0.05522 A, average 646.231, error 34.210 meV
  same, quadratic level expansion: 646.120 meV
  SCH symmetric: hbar*Omega 11.307 meV, c 0.00000 A, sigma 0.12670 A
    F 18.4567, average 555.990, error -56.032 meV
  SCH displaced: hbar*Omega 30.122 meV, c 0.17012 A, sigma 0.06072 A
    F 16.3243, average 613.231, error 1.209 meV
  centred Gaussian with true <x^2>: 602.995, error -9.027 meV
--- 300 K: true average 610.642 meV, shift from x=0 110.642 meV
  <x^2> = 0.032293 A^2, free energy -11.3948 meV, K = 2.5083 meV
  beads for error below 0.5 meV: 3
  one-well harmonic: sigma 0.07044 A, average 650.037, error 39.394 meV
  same, quadratic level expansion: 649.763 meV
  SCH symmetric: hbar*Omega 16.961 meV, c 0.00000 A, sigma 0.13947 A
    F -1.7147, average 566.419, error -44.223 meV
  centred Gaussian with true <x^2>: 603.003, error -7.639 meV
finished without a failed check
```
